# When Electrons Enter the Second Subband of a Quantum Well

## Question

Electrons are confined in a flat quantum well 10 nm wide with impenetrable walls. The conduction band has a single valley. At zero temperature, how many electrons per unit area can the well hold before the second subband begins to fill? How does this density scale with the width, and what part does the effective mass play?

## Answer

### Two energies to compare

Let the walls stand at $z=0$ and $z=L$, and let the electrons move freely in the $xy$ plane. The same isotropic effective mass $m$ governs motion along $z$ and in the plane. There is no magnetic field, and each orbital state holds two electrons of opposite spin. Interactions between electrons are left out at first. Energies are measured from the bottom of the well.

Inside the well the $z$ part of the wave function obeys

$$-\frac{\hbar^2}{2m}\psi''=E\psi .$$

The condition $\psi(0)=0$ selects $\psi=C\sin kz$, and $\psi(L)=0$ then requires $kL=j\pi$ with $j=1,2,\dots$ Hence

$$k_j=\frac{j\pi}{L},\qquad E_j=\frac{\hbar^2k_j^2}{2m}=\frac{\hbar^2\pi^2j^2}{2mL^2}.$$

Each $E_j$ is the lower edge of a subband, because motion in the plane adds the energy $\hbar^2k_\parallel^2/2m$. The gap between the first two edges is

$$\Delta=E_2-E_1=\frac{\hbar^2\pi^2}{2mL^2}(4-1)=\frac{3\hbar^2\pi^2}{2mL^2}.$$

At zero temperature electrons take the lowest free states. They all stay in subband 1 until the highest occupied energy, the Fermi level, reaches $E_2$. At that point the kinetic energy in the plane at the Fermi level equals $\Delta$.

### Counting the electrons

Take a large square of area $A$ with periodic boundary conditions. The allowed in-plane wave vectors form a grid with one point per area $(2\pi)^2/A$. The occupied points fill a disc of radius $k_F$, so with two spins per point

$$n=\frac{2}{A}\,\frac{\pi k_F^2}{(2\pi)^2/A}=\frac{k_F^2}{2\pi}.$$

If $\epsilon=\hbar^2k_F^2/2m$ is the Fermi energy measured from $E_1$, then $k_F^2=2m\epsilon/\hbar^2$ and

$$n=\frac{m}{\pi\hbar^2}\,\epsilon=g\,\epsilon,\qquad g=\frac{m}{\pi\hbar^2}.$$

The density of states $g$ of one subband does not depend on energy. Setting $\epsilon=\Delta$ gives the threshold:

$$n_c=g\Delta=\frac{m}{\pi\hbar^2}\,\frac{3\hbar^2\pi^2}{2mL^2}=\frac{3\pi}{2L^2}.$$

Both $m$ and $\hbar$ have cancelled. A heavier mass brings the subbands closer together, but it packs more states into each unit of energy by the same factor. What remains is a pure number, $n_cL^2=3\pi/2\approx4.7$: a square of side $L$ holds about five electrons at the threshold. Doubling the width divides the threshold by four.

### The numbers for 10 nm

For the width alone,

$$n_c=\frac{3\pi}{2(10\ \mathrm{nm})^2}=0.0471\ \mathrm{nm^{-2}}=4.71\times10^{12}\ \mathrm{cm^{-2}}.$$

The intermediate energies do need a mass. With $m=0.067\,m_e$, where $m_e$ is the free-electron mass, and $\hbar^2/2m_e=0.0381$ eV nm²,

$$\Delta=\frac{3\pi^2\times0.0381}{0.067\times10^2}\ \mathrm{eV}=0.168\ \mathrm{eV}.$$

The density of states is $2.80\times10^{13}$ per eV and cm². Its product with the gap returns $4.71\times10^{12}$ cm⁻².

The cancellation was tested by counting. For each mass the two edges were found by numerical diagonalization, and the in-plane states of subband 1 below $E_2$ were counted in a periodic square of side 2000 nm. As the mass rose from 0.03 to 1 $m_e$, the gap fell from 0.376 to 0.0113 eV, while the count stayed at $4.71\times10^{12}$ cm⁻².

### Why the mass drops out

The threshold can be stated without energies. The state at the Fermi level of subband 1 has total squared wave number $k_F^2+(\pi/L)^2$. The lowest state of subband 2 has $(2\pi/L)^2$. If energy depends only on the length of the wave vector and increases with it, equal energies mean equal lengths:

$$k_F^2+\left(\frac{\pi}{L}\right)^2=\left(\frac{2\pi}{L}\right)^2
\quad\Rightarrow\quad k_F^2=\frac{3\pi^2}{L^2},\qquad n_c=\frac{k_F^2}{2\pi}=\frac{3\pi}{2L^2}.$$

The dispersion need not be parabolic. Consider $E(1+\alpha E)=\hbar^2k^2/2m$, a common one-band description of a mass that grows with energy. In subband $j$ the density is $n=(k^2-k_j^2)/2\pi$, so

$$\frac{dn}{dE}=\frac{1}{2\pi}\frac{dk^2}{dE}=\frac{m}{\pi\hbar^2}(1+2\alpha E).$$

With $\alpha=0.6$ per eV the gap shrinks from 0.168 to 0.146 eV. Integrating this larger density of states from $E_1$ to $E_2$ nevertheless gives $4.71\times10^{12}$ cm⁻² again.

The argument fails if the dispersion is anisotropic. Let $m_z$ be the mass along $z$ and $m_p$ the mass in the plane. The gap then contains $1/m_z$ and the density of states contains $m_p$, so

$$n_c=\frac{m_p}{\pi\hbar^2}\,\frac{3\hbar^2\pi^2}{2m_zL^2}=\frac{m_p}{m_z}\,\frac{3\pi}{2L^2}.$$

For $m_z=0.10\,m_e$ and $m_p=0.20\,m_e$, direct counting gives $9.42\times10^{12}$ cm⁻², twice the isotropic value. A common scale of the masses is irrelevant, but their ratio is not. The same limit applies to nonparabolicity. In real GaAs it is not isotropic: the band contains a warping term proportional to $k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2$, which lowers the Fermi-level states of subband 1 but not the edge of subband 2. With typical GaAs coefficients it raises the hard-wall threshold at 10 nm by roughly 10%.

### Walls of finite height

Real barriers let the wave function leak out. Let the barrier have height $V_0$ and mass $m_b$, and write $m_w$ for the mass in the well. Measure $z$ from the centre. For $E<V_0$ the wave numbers inside and the decay constant outside are

$$k=\frac{\sqrt{2m_wE}}{\hbar},\qquad \kappa=\frac{\sqrt{2m_b(V_0-E)}}{\hbar}.$$

At the walls $\psi$ must be continuous, and so must $\psi'/m$, which keeps the particle current continuous. The lowest state is even: $a\cos kz$ inside and $b\,e^{-\kappa(z-L/2)}$ to the right of the well. The two conditions are

$$a\cos\frac{kL}{2}=b,\qquad -\frac{ak}{m_w}\sin\frac{kL}{2}=-\frac{b\kappa}{m_b}.$$

Dividing the second by the first gives the condition for $E_1$. The same steps with $a\sin kz$ inside give the condition for $E_2$, a bound state that exists only if $L\sqrt{2m_wV_0}/\hbar>\pi$:

$$\frac{k}{m_w}\tan\frac{kL}{2}=\frac{\kappa}{m_b},\qquad
-\frac{k}{m_w}\cot\frac{kL}{2}=\frac{\kappa}{m_b}.$$

To see how the mass returns, define $\theta=kL/2$ and $\theta_0=L\sqrt{2m_wV_0}/(2\hbar)$. Since $(\kappa L/2)^2=(m_b/m_w)(\theta_0^2-\theta^2)$, the conditions become

$$\theta\tan\theta=r\sqrt{\theta_0^2-\theta^2},\qquad
-\theta\cot\theta=r\sqrt{\theta_0^2-\theta^2},\qquad r=\sqrt{\frac{m_w}{m_b}}.$$

If the well mass is also used for motion in the plane, which ignores the different mass felt by the leaking tails, the threshold is

$$n=g(E_2-E_1)=\frac{k_2^2-k_1^2}{2\pi}=\frac{2}{\pi L^2}\left(\theta_2^2-\theta_1^2\right).$$

For infinite walls $\theta_1=\pi/2$ and $\theta_2=\pi$, which restores $3\pi/2L^2$. Otherwise the roots depend on $\theta_0$, and therefore on the mass.

For a deep well, with both $\theta_0\gg1$ and $r\theta_0\gg1$, the square root is close to $\theta_0$. Put $\theta_1=\pi/2-\delta_1$ and $\theta_2=\pi-\delta_2$. To leading order $\tan\theta_1\approx1/\delta_1$ and $-\cot\theta_2\approx1/\delta_2$, so

$$\delta_1\approx\frac{\pi/2}{r\theta_0},\qquad \delta_2\approx\frac{\pi}{r\theta_0}.$$

Both roots shrink by the factor $1-1/(r\theta_0)$. The threshold contains their squares, hence

$$n\approx n_c\left(1-\frac{2}{r\theta_0}\right).$$

At a fixed mass ratio the relative correction falls as $1/(L\sqrt{m_wV_0})$.

Now take $V_0=0.25$ eV, $m_w=0.067\,m_e$ and $m_b=0.09\,m_e$ at the same 10 nm width. The full conditions give $E_1=0.031$ eV and $E_2=0.120$ eV. The gap is 0.090 eV, and the threshold drops to $2.5\times10^{12}$ cm⁻², or 53% of the ideal value. Here $r\theta_0\approx2.9$, for which the leading correction would leave only about 30%. This well is too shallow for the deep-well formula.

Doubling both masses, with width and barrier height fixed, raises the threshold from 2.5 to $3.0\times10^{12}$ cm⁻². Independence of mass is thus a property of the hard walls. So is independence of $\alpha$: with energy-dependent masses, $\alpha=0.6$ per eV in well and barrier, and the barrier mass kept for in-plane motion in the tails, the threshold moves from 2.5 to about $2.6\times10^{12}$ cm⁻². The in-plane barrier mass alone accounts for only about 1%.

### Repulsion between the electrons

Return to hard walls and add the average electrostatic repulsion, the Hartree potential. Suppose equal sheets of ionized donors lie on both sides of the well. Their fields cancel between them, so only the electron charge bends the potential inside. With $z$ again measured from the left wall, the electron density is

$$n\psi_1^2=\frac{n}{L}\left(1-\cos\frac{2\pi z}{L}\right).$$

The electron potential energy $V$ obeys $V''=-e^2n\psi_1^2/\varepsilon$, where $\varepsilon$ is the absolute permittivity. By symmetry $V'(L/2)=0$. Integrating twice,

$$V=-\frac{e^2n}{\varepsilon L}\left[\frac{(z-L/2)^2}{2}+\frac{L^2}{4\pi^2}\cos\frac{2\pi z}{L}\right]+\text{constant}.$$

In first-order perturbation theory each level moves by the average of $V$ in its own state. The gap therefore changes by

$$\delta\Delta=\int_0^L V(\psi_2^2-\psi_1^2)\,dz,\qquad
\psi_2^2-\psi_1^2=\frac1L\left(\cos\frac{2\pi z}{L}-\cos\frac{4\pi z}{L}\right).$$

The constant drops out. Two integrations by parts give, for integer $p\ge1$,

$$\int_0^L\frac{(z-L/2)^2}{2}\cos\frac{2\pi pz}{L}\,dz=\frac{L^3}{4\pi^2p^2}.$$

The quadratic term thus contributes $(L^3/4\pi^2)(1-1/4)=3L^3/16\pi^2$. The cosine term contributes $(L^2/4\pi^2)(L/2)=2L^3/16\pi^2$. Their sum is $5L^3/16\pi^2$, and

$$\delta\Delta=-\frac{5e^2nL}{16\pi^2\varepsilon}.$$

The sign is negative because $V$ is highest at the centre, where the first state is concentrated and the second has a node. The first level is raised more.

The threshold condition is now $n=g(\Delta+\delta\Delta)$. With the effective Bohr radius $a^*=4\pi\varepsilon\hbar^2/(me^2)$ one has $ge^2/\varepsilon=4/a^*$, so

$$n=n_c-\frac{5L}{4\pi^2a^*}\,n
\quad\Rightarrow\quad n=\frac{n_c}{1+5L/(4\pi^2a^*)}.$$

The mass enters through $a^*$: repulsion matters more in wide wells and for heavy electrons. For relative permittivity 12.9 and $m=0.067\,m_e$, $a^*=10.2$ nm and the formula gives $4.19\times10^{12}$ cm⁻². A self-consistent solution, in which the charge may change shape, gives $4.21\times10^{12}$ cm⁻², or 11% below the ideal value. When $L\gg a^*$ the shift is no longer small compared with the level spacing, and the first-order formula should not be used.

Exchange and correlation are missing from this estimate. The mean electron distance, defined by $\pi(r_sa^*)^2n_c=1$, gives $r_s=0.26$. Kinetic energy therefore dominates, but this number does not supply the size or sign of the missing shift. Estimates put that shift opposite to the Hartree one, with a size that depends on the approximation: unscreened first-order exchange raises the first-order threshold from 4.19 to about $4.5\times10^{12}$ cm⁻², while a self-consistent local-density potential raises 4.21 only to about $4.27\times10^{12}$ cm⁻². The 11% reduction is therefore not the full effect of the interactions.

### Temperature

At temperature $T$ the Fermi distribution gives subband $j$ the population

$$n_j=gk_BT\ln\left(1+e^{(\mu-E_j)/k_BT}\right),$$

where $\mu$ is the chemical potential. Hold the total density at $n_c=g\Delta$ and set $y=e^{(\mu-E_2)/k_BT}$. For $k_BT\ll\Delta$ the first subband is deeply filled, and $n_1\approx g(k_BT\ln y+\Delta)$. The condition $n_1+n_2=g\Delta$ becomes

$$\ln y+\ln(1+y)=0\quad\Rightarrow\quad y^2+y-1=0\quad\Rightarrow\quad y=\frac{\sqrt5-1}{2}.$$

Since $\ln(1+y)=-\ln y$, the share of electrons in subband 2 is

$$\frac{n_2}{n_c}=\frac{k_BT}{\Delta}\ln\frac{1+\sqrt5}{2}\approx0.48\,\frac{k_BT}{\Delta}.$$

For the ideal well this is 1.9% at 77 K and 7.4% at 300 K. As long as $k_BT\ll\Delta$, the share grows as $mL^2T$, so the mass also affects how sharply the threshold appears.

### Beside a real well

The masses, barrier height, permittivity and $\alpha$ used here are rough typical values for GaAs between AlGaAs barriers, and 10 nm is an ordinary width. The assumption that fails most severely, among those sized here, is the infinite wall: it moves the estimate from 4.7 to about $2.5\times10^{12}$ cm⁻². Repulsion was sized separately, in the hard-wall well, so its 11% reduction should not simply be multiplied into that result; a self-consistent Hartree solution with the finite walls gives about $2.1\times10^{12}$ cm⁻², some 16% below the finite-wall value. Width matters too. From $n_c\propto L^{-2}$, a small error obeys $\delta n_c/n_c\approx-2\,\delta L/L$; an extra 0.3 nm lowers the ideal threshold by 5.7%. With finite walls the threshold is less sensitive to the width, because the wave function also spreads into the barriers.

Supplying the electrons sets a further condition. By Gauss's law, symmetric doping produces a field $F=en/(2\varepsilon)$ just outside the well, or 0.18 MV/cm at the finite-barrier threshold. The barrier edge there lies $0.250-0.120=0.130$ eV above the Fermi level. It falls to that level after about $0.130/0.0176\approx7$ nm. In this rough estimate, which neglects band bending inside the well, a thicker undoped spacer would let electrons collect near the donors before the second subband opened.

The ideal formula therefore gives the scale. Its $L^{-2}$ law is exact only for hard walls without repulsion; with finite walls the roots $\theta_1$ and $\theta_2$ also change with the width. For the GaAs well sized here, the finite walls alone bring the threshold down to about half the ideal value. The full set of values is in the numerical output.

## Computed values

```
Well width: 10.0 nm
Effective mass: 0.067 m_e
Barrier mass: 0.090 m_e
Barrier height: 0.250 eV
Relative permittivity: 12.9
Nonparabolicity: 0.60 1/eV
hbar^2/(2 m_e): 0.038100 eV nm^2
Ideal E1: 0.0561 eV
Ideal E2: 0.2245 eV
Ideal gap: 0.1684 eV
Density of states: 2.7988e+13 1/(eV cm^2)
Ideal threshold: 0.047124 nm^-2
Ideal threshold: 4.7124e+12 cm^-2
Fermi wave number at threshold: 0.5441 nm^-1
m = 0.030 m_e: gap 0.3760 eV, counted n 4.712e+12 cm^-2
m = 0.067 m_e: gap 0.1684 eV, counted n 4.712e+12 cm^-2
m = 0.200 m_e: gap 0.0564 eV, counted n 4.712e+12 cm^-2
m = 1.000 m_e: gap 0.0113 eV, counted n 4.712e+12 cm^-2
Unequal masses: m_z 0.10, m_p 0.20 m_e
Unequal masses, counted n: 9.423e+12 cm^-2
Nonparabolic gap, hard walls: 0.1460 eV
Nonparabolic threshold: 4.7124e+12 cm^-2
Finite-barrier E1: 0.0307 eV
Finite-barrier E2: 0.1204 eV
Finite-barrier gap: 0.0897 eV
Finite-barrier threshold: 2.511e+12 cm^-2
Finite/ideal threshold ratio: 0.533
Finite barrier, both masses doubled: 2.998e+12 cm^-2
Effective Bohr radius: 10.19 nm
Hartree threshold, first order: 4.191e+12 cm^-2
Hartree threshold, self-consistent: 4.214e+12 cm^-2
Hartree gap at threshold: 0.1506 eV
Hartree/ideal threshold ratio: 0.894
kT at 77 K: 0.00664 eV
Subband-2 share at 77 K: 1.90 %
kT at 300 K: 0.02585 eV
Subband-2 share at 300 K: 7.38 %
Width increase tried: 0.3 nm
Threshold change from it: -5.74 %
Interaction parameter r_s: 0.255
Outside field, ideal n: 0.331 MV/cm
Outside field, finite-barrier n: 0.176 MV/cm
Rough spacer limit, finite barrier: 7.4 nm
```
